# The exciton bound to an ionised donor: its critical mass ratio: test program

```python
"""Exciton bound to an ionised donor: critical electron-to-hole mass ratio.

Result under test: with sigma = m_e/m_h and
  H = -lap_e/2 - sigma*lap_h/2 - 1/re + 1/rh - 1/s   (donor hartree, donor Bohr)
the complex is bound (E < -1/2) up to a critical sigma, which is the supremum
of -<A>/<Th>, where A = H(sigma=0) + 1/2 and Th = -lap_h/2.  It exceeds 0.43.
re, rh: electron and hole distance from the donor; s: electron-hole distance.
Trial functions are exp(-re)*F(u,v,w), with u = rh+s-re, v = re+rh-s, w = re+s-rh.
Independent checks: correlated Gaussians, virial relation, fixed-hole lower bound.
"""
import numpy as np
from numpy.polynomial import legendre as leg, laguerre as lag
from scipy.linalg import eigh
from scipy import constants as const


def sym(matrix):
    return 0.5 * (matrix + matrix.T)


class Complex:
    """Matrices of the three-body problem in the rational-Laguerre basis."""

    def __init__(self, order, length):
        kmax = 3 * order // 2
        x, wx = leg.leggauss(kmax + 6)
        t, wt = lag.laggauss(order + 4)
        y = (1 - x)[:, None]
        p = leg.legvander(x, kmax)
        dp = leg.legvander(x, kmax - 1) @ leg.legder(np.eye(kmax + 1))
        # last column: slow 1/u tail, usable only in the zero-binding problem
        f = np.hstack([y**2 * p, y])
        df = np.hstack([y**2 * dp - 2 * y * p, -np.ones_like(y)])
        df = df * y**2 / (2 * length)
        g = lag.lagvander(t, order)
        dg = lag.lagvander(t, order - 1) @ lag.lagder(np.eye(order + 1))
        idx = [(k, l, m) for k in range(kmax + 1) for l in range(order + 1)
               for m in range(order + 1) if 2 * k + 3 * (l + m) <= 3 * order]
        self.cost = np.array([2 * k + 3 * (l + m) for k, l, m in idx] + [0])
        idx.append((kmax + 1, 0, 0))
        k, l, m = np.array(idx).T

        def product(a, b, c):
            return np.einsum('ai,bi,ci->abci', a[:, k], b[:, l],
                             c[:, m]).reshape(-1, len(k))

        u = length * (1 + x) / (1 - x)
        uu, vv, ww = [q.ravel() for q in np.meshgrid(u, t, t, indexing='ij')]
        re, rh, s = (vv + ww) / 2, (uu + vv) / 2, (uu + ww) / 2
        wu = wx * 2 * length / (1 - x)**2
        vol = np.einsum('a,b,c->abc', wu, wt, wt).ravel() * re * rh * s
        F = product(f, g, g)
        fu, fv, fw = product(df, g, g), product(f, dg, g), product(f, g, dg)
        d_re, d_rh, d_s = -fu + fv + fw, fu + fv - fw, fu - fv + fw
        cos_e = (re**2 + s**2 - rh**2) / (2 * re * s)
        cos_h = (rh**2 + s**2 - re**2) / (2 * rh * s)

        def kinetic(a, b, cosine):
            w0, w1 = vol[:, None], (vol * cosine)[:, None]
            return sym(0.5 * (a.T @ (w0 * a + w1 * b) + b.T @ (w0 * b + w1 * a)))

        th = kinetic(d_rh, d_s, cos_h)
        a_mat = kinetic(d_re, d_s, cos_e)
        a_mat += sym(F.T @ ((vol * (1 / rh - 1 / s))[:, None] * F))
        overlap = sym(F.T @ (vol[:, None] * F))
        scale = 1 / np.sqrt(np.diag(th))
        both = np.outer(scale, scale)
        self.th, self.a, self.overlap = th * both, a_mat * both, overlap * both
        self.F, self.vol = F * scale, vol
        self.re, self.rh, self.s = re, rh, s

    def critical(self, order, tail=True):
        keep = self.cost <= 3 * order
        keep[-1] = tail
        i = np.flatnonzero(keep)
        block = np.ix_(i, i)
        n = len(i)
        top = eigh(-self.a[block], self.th[block], eigvals_only=True,
                   subset_by_index=[n - 1, n - 1])[0]
        return top, n

    def ground(self, sigma):
        """E + 1/2 and normalised probability weights on the quadrature grid."""
        h = (self.a + sigma * self.th)[:-1, :-1]
        e, c = eigh(h, self.overlap[:-1, :-1], subset_by_index=[0, 0])
        prob = self.vol * (self.F[:, :-1] @ c[:, 0])**2
        return e[0], prob / prob.sum()


def gaussian_energy(sigma):
    """Ground energy from the original H with exp(-a re^2 - b rh^2 - c s^2)."""
    a, b, c = [q.ravel() for q in np.meshgrid(
        0.02 * 2.8**np.arange(8), 0.004 * 3.0**np.arange(6),
        0.004 * 3.5**np.arange(7), indexing='ij')]
    m11, m22, m12 = a + c, b + c, -c
    p11, p22, p12 = [q[:, None] + q[None, :] for q in (m11, m22, m12)]
    det = p11 * p22 - p12**2
    i11, i22, i12 = p22 / det, p11 / det, -p12 / det
    S = (np.pi**2 / det)**1.5

    def quad(r1, r2):
        return (r1[:, None] * i11 * r1 + r2[:, None] * i22 * r2
                + r1[:, None] * i12 * r2 + r2[:, None] * i12 * r1)

    H = 3 * S * (quad(m11, m12) + sigma * quad(m12, m22))
    H += 2 / np.sqrt(np.pi) * S * (-1 / np.sqrt(i11) + 1 / np.sqrt(i22)
                                   - 1 / np.sqrt(i11 + i22 - 2 * i12))
    d = 1 / np.sqrt(np.diag(S))
    S, H = S * np.outer(d, d), H * np.outer(d, d)
    val, vec = eigh(sym(S))
    good = val > 1e-9
    X = vec[:, good] / np.sqrt(val[good])
    return eigh(sym(X.T @ H @ X), eigvals_only=True)[0]


# Electron in the field of two fixed unit charges, spheroidal coordinates
NX, NE = 12, 12
tq, wq = lag.laggauss(NX + 4)
lx = lag.lagvander(tq, NX - 1)
dlx = lag.lagvander(tq, NX - 2) @ lag.lagder(np.eye(NX)) - lx / 2
X1, X2 = [lx.T @ ((wq * tq**n)[:, None] * lx) for n in (1, 2)]
D1, D2 = [dlx.T @ ((wq * tq**n)[:, None] * dlx) for n in (1, 2)]
eta, we = leg.leggauss(2 * NE + 4)
ell = 2 * np.arange(NE)
pe = leg.legvander(eta, 2 * NE - 1)[:, ::2] * np.sqrt(ell + 0.5)
E2 = pe.T @ ((we * eta**2)[:, None] * pe)
IX, IE = np.eye(NX), np.eye(NE)


def electron_two_centres(R):
    beta = R * (1 + 1 / (1 + R))
    o0 = IX / beta
    o1 = (IX + X1 / beta) / beta
    o2 = (IX + 2 * X1 / beta + X2 / beta**2) / beta
    H = R / 4 * (np.kron(2 * D1 + D2 / beta, IE)
                 + np.kron(o0, np.diag(ell * (ell + 1.0))))
    H -= R**2 / 2 * np.kron(o1, IE)
    S = R**3 / 8 * (np.kron(o2, IE) - np.kron(o0, E2))
    return eigh(sym(H), sym(S), eigvals_only=True, subset_by_index=[0, 0])[0]


def curve(R):
    """Two-centre energy plus repulsion, measured from the neutral donor."""
    if R > 20:
        return -2.25 / R**4 - 7.5 / R**6
    return electron_two_centres(R) + 1 / R + 0.5


LB, NB = 4.0, 25
xb, wb = leg.leggauss(70)
Rb = LB * (1 + xb) / (1 - xb)
Ub = np.array([curve(R) for R in Rb])
jac = 2 * LB / (1 - xb)**2
pb = leg.legvander(xb, NB - 1)
dpb = leg.legvander(xb, NB - 2) @ leg.legder(np.eye(NB))


def radial(factor, dfactor):
    f = factor[:, None] * pb
    df = factor[:, None] * dpb + dfactor[:, None] * pb
    kin = 0.5 * df.T @ ((wb / jac)[:, None] * df)
    pot = f.T @ ((wb * jac * Ub)[:, None] * f)
    return f, sym(kin), sym(pot)


_, kin0, pot0 = radial(1 + xb, np.ones_like(xb))
sigma_upper = eigh(-pot0, kin0, eigvals_only=True)[-1]
fb, kinb, potb = radial(1 - xb**2, -2 * xb)
ovb = sym(fb.T @ ((wb * jac)[:, None] * fb))


def fixed_hole_bound(sigma):
    return eigh(sigma * kinb + potb, ovb, eigvals_only=True)[0]


# Tests of the two-centre curve: united atom and polarisation tail
united = electron_two_centres(0.01)
tail_coefficient = (electron_two_centres(20.0) + 1 / 20 + 0.5) * 20.0**4
assert abs(united + 2) < 0.01
assert abs(tail_coefficient / -2.25 - 1) < 0.03

# Critical mass ratio
ORDER = 12
model = Complex(ORDER, 6.0)
print("Lower bounds on the critical ratio m_e/m_h (dimensionless)")
limits = {}
for n in (2, 4, 6, 8, 10, 12):
    limits[n], size = model.critical(n)
    print(f" order {n:2d}, {size:4d} functions: {limits[n]:.5f}")
sigma_c = limits[ORDER]
no_tail, _ = model.critical(ORDER, tail=False)
other_scale, _ = Complex(8, 12.0).critical(8)
print(f" order 12 without the 1/u tail: {no_tail:.5f}")
print(f" order 8, basis length doubled: {other_scale:.5f}")
print(f"Upper bound from fixed-hole curve: {sigma_upper:.4f}")
print(f"Tail coefficient R^4*(U+1/2) at R=20: {tail_coefficient:.4f}")
assert sigma_c > 0.43
assert sigma_c - limits[10] < 0.005
assert abs(other_scale - sigma_c) < 0.01
assert sigma_c < sigma_upper

# Binding energies and the lower bounds that they must respect
print("sigma | W variational | W upper bound (donor Rydberg)")
for sigma in (0.10, 0.20, 0.30, 0.40, 0.43):
    e, _ = model.ground(sigma)
    bound = fixed_hole_bound(sigma)
    assert bound <= e < 0
    print(f" {sigma:.2f} | {-2*e:.6f} | {-2*bound:.6f}")

# Independent basis and virial relation at sigma = 0.2
me, mh, eps0 = 0.20, 1.0, 9.5
sigma = me / mh
e, prob = model.ground(sigma)
gauss = gaussian_energy(sigma)
re, rh, s = model.re, model.rh, model.s
V = prob @ (-1 / re + 1 / rh - 1 / s)
print(f"E at sigma=0.2: {e-0.5:.6f} donor hartree")
print(f"E, correlated Gaussians: {gauss:.6f} donor hartree")
print(f"Half the mean potential: {V/2:.6f} donor hartree")
assert -1e-5 < gauss - (e - 0.5) < 1e-3
assert abs(V / 2 - (e - 0.5)) < 1e-3

# Rough GaN-like example
ry0 = const.value('Rydberg constant times hc in eV') * 1e3
a0 = const.value('Bohr radius') * 1e9
ry, ab = ry0 * me / eps0**2, a0 * eps0 / me
W = -2 * e * ry
line = ry * (-2 * (e - 0.5) - 1 / (1 + sigma))
rh_nm, re_nm, s_nm = [ab * (prob @ q) for q in (rh, re, s)]
print(f"Input: m_e={me:.2f}, m_h={mh:.2f} m0, eps={eps0:.1f}")
print(f"Donor Rydberg {ry:.2f} meV; Bohr radius {ab:.3f} nm")
print(f"Energy to remove the hole W: {W:.3f} meV")
print(f"Line below free exciton: {line:.3f} meV")
print(f"Mean re, rh, s: {re_nm:.2f}, {rh_nm:.2f}, {s_nm:.2f} nm")
print(f"Smallest binding hole mass, if isotropic: {me/sigma_c:.3f} m0")

# Effects left out of the model, for the same numbers
for heavy in (0.8, 2.0):
    w_mass = -2 * model.ground(me / heavy)[0] * ry
    print(f"W for hole mass {heavy:.1f} m0: {w_mass:.3f} meV")
eps_inf, lo, splitting = 5.3, 90.0, 6.0
contrast = 1 / eps_inf - 1 / eps0
alpha_e, alpha_h = [contrast * np.sqrt(ry0 * m / lo) for m in (me, mh)]
grow_e, grow_h = 1 + alpha_e / 6, 1 + alpha_h / 6
sigma_pol = sigma * grow_e / grow_h
w_pol = -2 * model.ground(sigma_pol)[0] * ry * grow_e
print(f"Input: eps_inf={eps_inf:.1f}, LO phonon {lo:.0f} meV")
print(f"Froehlich alpha, electron {alpha_e:.3f}, hole {alpha_h:.3f}")
print(f"Polaron masses: sigma {sigma_pol:.4f}, W {w_pol:.3f} meV")
le, lh = [a0 * np.sqrt(ry0 / (m * lo)) / ab for m in (me, mh)]
half = 0.5 * (eps0 / eps_inf - 1)
shift = half * (prob @ (-np.exp(-re / le) / re + np.exp(-rh / lh) / rh
                        - (np.exp(-s / le) + np.exp(-s / lh)) / s))
shift_donor = -half * 4 / (2 + 1 / le)**2
print(f"Polaron radii: {le*ab:.2f}, {lh*ab:.2f} nm")
print(f"First-order Haken change of W, all three pairs: {2*ry*(shift_donor-shift):+.3f} meV")
print(f"Valence splitting (rough input) {splitting:.1f} meV; "
      f"ratio to W {splitting/W:.2f}")
kb = const.k / const.e * 1e3
print(f"kT at 10 K: {10*kb:.3f} meV; at 300 K: {300*kb:.2f} meV")
print(f"Field scale W/(e*rh): {W*1e-3/rh_nm*1e4:.2f} kV/cm")
density = eps0 * const.epsilon_0 * const.k * 10 / (const.e * rh_nm * 1e-9)**2
print(f"Density, Debye length = rh at 10 K: {density*1e-6:.2e} cm^-3")
print("all assertions hold")
```

Output:

```
Lower bounds on the critical ratio m_e/m_h (dimensionless)
 order  2,   12 functions: 0.40163
 order  4,   43 functions: 0.45092
 order  6,  107 functions: 0.45410
 order  8,  216 functions: 0.45427
 order 10,  382 functions: 0.45428
 order 12,  617 functions: 0.45428
 order 12 without the 1/u tail: 0.45307
 order 8, basis length doubled: 0.45427
Upper bound from fixed-hole curve: 1.3653
Tail coefficient R^4*(U+1/2) at R=20: -2.2815
sigma | W variational | W upper bound (donor Rydberg)
 0.10 | 0.080193 | 0.114553
 0.20 | 0.033415 | 0.083700
 0.30 | 0.010033 | 0.062935
 0.40 | 0.000992 | 0.047502
 0.43 | 0.000183 | 0.043606
E at sigma=0.2: -0.516708 donor hartree
E, correlated Gaussians: -0.516442 donor hartree
Half the mean potential: -0.516707 donor hartree
Input: m_e=0.20, m_h=1.00 m0, eps=9.5
Donor Rydberg 30.15 meV; Bohr radius 2.514 nm
Energy to remove the hole W: 1.008 meV
Line below free exciton: 6.033 meV
Mean re, rh, s: 4.46, 8.99, 8.17 nm
Smallest binding hole mass, if isotropic: 0.440 m0
W for hole mass 0.8 m0: 0.588 meV
W for hole mass 2.0 m0: 2.418 meV
Input: eps_inf=5.3, LO phonon 90 meV
Froehlich alpha, electron 0.459, hole 1.026
Polaron masses: sigma 0.1839, W 1.267 meV
Polaron radii: 1.45, 0.65 nm
First-order Haken change of W, all three pairs: +1.005 meV
Valence splitting (rough input) 6.0 meV; ratio to W 5.96
kT at 10 K: 0.862 meV; at 300 K: 25.85 meV
Field scale W/(e*rh): 1.12 kV/cm
Density, Debye length = rh at 10 K: 5.60e+15 cm^-3
all assertions hold
```
